# Rotational frame transformation for the singlet $np$ Rydberg states of H₂: verification in Python

```python
# Rotational frame transformation for np Rydberg states of H2 (Hartree units).
# Core: rigid rotor, thresholds B N+(N+ + 1); l = 1; total N without spin.
# Channels N+ = N-1 (m) and N+ = N+1 (p), gap D = B(4N+2), E = I_i - 1/(2 nu_i^2).
# mu_s, mu_p: sigma and pi quantum defects, delta = pi (mu_s - mu_p).
# Claims: U = [[sqrt N, sqrt(N+1)], [-sqrt(N+1), sqrt N]]/sqrt(2N+1);
#  levels: det[U_ia sin pi(nu_i+mu_a)] = 0, equivalently (except where
#  sin pi(nu_m+mu_p) = sin pi(nu_p+mu_p) = 0, a root of det but a pole here)
#  N cot pi(nu_m+mu_p) + (N+1) cot pi(nu_p+mu_p) = -(2N+1) cot delta;
#  weights w_i ~ nu_i^3 Z_i^2, cross overlap sin pi(nu_m-nu_p)/(pi D);
#  Lambda doubling q = B^2 [4 pi nu^3 cot delta - 6 nu^2];
#  tan pi(mu_eff-mu_p) = N tan delta/[(2N+1)+(N+1) tan delta cot pi(nu_p+mu_p)].
# Independent roads: angular quadrature, B-spline coupled-channel diagonalization,
# sum over states, finite differences. Defects: two-electron full CI at R = 2 bohr.
import numpy as np
from math import factorial, pi, sqrt
from scipy import constants as sc
from scipy.linalg import eigh, cholesky, solve_triangular
from scipy.optimize import brentq
from scipy.special import lpmv
from scipy.interpolate import BSpline
from sympy.physics.quantum.cg import CG
from pyscf import gto, ao2mo

CM = sc.physical_constants['hartree-inverse meter relationship'][0] / 100
R = 2.0
B = 1 / (sc.m_p / sc.m_e * R**2)
cot = lambda x: 1 / np.tan(x)

# ---------- full CI quantum defects ----------
pshell = [[1, [float(a), 1.0]] for a in 0.4 * 0.5**np.arange(10)]

def orbitals(dist):
    mol = gto.M(atom=[['H', (0, 0, -dist/2)], ['H', (0, 0, dist/2)], ['X', (0, 0, 0)]],
                unit='Bohr', basis={'H': 'aug-cc-pvtz', 'X': pshell}, verbose=0)
    S = mol.intor('int1e_ovlp')
    h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    nao = S.shape[0]
    nh = (nao - 3*len(pshell)) // 2
    p = np.array([0.31, 0.47, 0.23])
    v = mol.eval_gto('GTOval_sph', np.array([p, p*[-1, 1, 1], p*[1, -1, 1], p*[1, 1, -1]]))
    perm = np.r_[nh:2*nh, 0:nh, 2*nh:nao]
    sg = np.array([v[1]/v[0], v[2]/v[0], v[3]/v[0][perm]])
    assert np.allclose(abs(sg), 1, atol=1e-8)
    sg = np.rint(sg).astype(int)
    eye = np.eye(nao)
    C, eps, sym = [], [], []
    for sx in (1, -1):
        for sy in (1, -1):
            for sz in (1, -1):
                ok = (sg[0] == sx) & (sg[1] == sy)
                cols = [(eye[k] + sz*sg[2, k]*eye[perm[k]])/sqrt(2) for k in range(nh) if ok[k]]
                cols += [eye[k] for k in range(2*nh, nao) if ok[k] and sg[2, k] == sz]
                if not cols:
                    continue
                T = np.array(cols).T
                s, u = eigh(T.T @ S @ T)
                X = T @ (u[:, s > 1e-5] / np.sqrt(s[s > 1e-5]))
                e, c = eigh(X.T @ h @ X)
                C.append(X @ c); eps += list(e); sym += [(sx, sy, sz)]*len(e)
    return mol, np.hstack(C), np.array(eps), np.array(sym)

mol, C, eps, sym = orbitals(R)
E_ion = eps.min() + 1/R
em, ep = [orbitals(d)[2].min() + 1/d for d in (R - 0.05, R + 0.05)]
R_e = R - 0.05*(ep - em)/(2*(ep - 2*E_ion + em))
assert abs(R_e - R) < 0.02
eri = ao2mo.incore.full(mol.intor('int2e', aosym='s8'), np.ascontiguousarray(C))
tri = lambda a, b: np.maximum(a, b)*(np.maximum(a, b) + 1)//2 + np.minimum(a, b)

def singlet_levels(target):
    i, j = np.triu_indices(len(eps), 1)
    keep = np.all(sym[i]*sym[j] == np.array(target), axis=1)
    i, j = i[keep], j[keep]
    a, b = i[:, None], j[:, None]
    H = np.diag(eps[i] + eps[j]) + eri[tri(a, i), tri(b, j)] + eri[tri(a, j), tri(b, i)]
    return eigh(H, eigvals_only=True)[:3] + 1/R

E_sig, E_pi = singlet_levels((1, 1, -1)), singlet_levels((-1, 1, 1))
ns = np.arange(2, 5)
d_sig, d_pi = ns - 1/np.sqrt(2*(E_ion - E_sig)), ns - 1/np.sqrt(2*(E_ion - E_pi))
assert abs(d_sig[2] - d_sig[1]) < 0.02 and abs(d_pi[2] - d_pi[1]) < 0.02
at = gto.M(atom='H 0 0 0', basis={'H': pshell}, spin=1, verbose=0)
eH = eigh(at.intor('int1e_kin') + at.intor('int1e_nuc'), at.intor('int1e_ovlp'), eigvals_only=True)
basis_err = 4 - 1/sqrt(-2*eH[6])
assert abs(basis_err) < 0.01
mu = np.array([d_sig[2], d_pi[2]])
delta = pi*(mu[0] - mu[1])
print(f"R = {R:.2f} bohr; H2+ minimum R_e = {R_e:.4f} bohr; E(H2+) = {E_ion:.6f} Eh")
print(f"B = {B:.6e} Eh = {B*CM:.3f} cm-1")
print(f"spurious defect of H 4p in the centre basis = {basis_err:.4f}")
for k in range(3):
    print(f"n={ns[k]}: E_sig {E_sig[k]:.6f} Eh, mu {d_sig[k]:.4f}; E_pi {E_pi[k]:.6f} Eh, mu {d_pi[k]:.4f}")
print(f"adopted mu_s {mu[0]:.5f}, mu_p {mu[1]:.5f}, delta {delta:.5f} rad, cot delta {cot(delta):.5f}")

# ---------- frame transformation ----------
def Umat(N):
    return np.array([[sqrt(N), sqrt(N+1)], [-sqrt(N+1), sqrt(N)]])/sqrt(2*N+1)

xg, wg = np.polynomial.legendre.leggauss(30)
def Y(l, m):
    a = abs(m)
    if a > l:
        return 0*xg
    val = sqrt((2*l+1)/(4*pi)*factorial(l-a)/factorial(l+a))*lpmv(a, l, xg)
    return val*(-1)**a if m < 0 else val

def sigma_projector(N):
    amp = [sum(float(CG(1, m, Nc, -m, N, 0).doit())*sqrt(4*pi/3)*Y(1, m)*Y(Nc, -m)
               for m in (-1, 0, 1) if abs(m) <= Nc) for Nc in (N-1, N+1, N)]
    amp = np.array(amp)
    return 2*pi*(amp*wg) @ amp.T

def rot_b(N):
    c = -2*sqrt(N*(N+1))
    return np.array([[N*(N+1) + 2, c], [c, N*(N+1)]])

for N in range(1, 6):
    P, U = sigma_projector(N), Umat(N)
    assert np.allclose(P[:2, :2], np.outer(U[:, 0], U[:, 0]), atol=1e-12)
    assert abs(P[2]).max() < 1e-12
    assert np.allclose(U.T @ np.diag([N*(N-1), (N+1)*(N+2)]) @ U, rot_b(N), atol=1e-12)
U1, D1 = Umat(1), 6*B
print("N=1: U =", np.round(U1, 5).tolist())
print("N=1: case-b rotor matrix / B =", np.round(U1.T @ np.diag([0, 6]) @ U1, 5).tolist())

# ---------- MQDT machinery, parametrized by nu_m ----------
upper = lambda nu, D: 1/np.sqrt(1/nu**2 + 2*D)
const = lambda m: (lambda e: (m[0] + 0*e, m[1] + 0*e))

def det(nu, D, U, muf):
    s, p = muf(-0.5/nu**2 - D/2)
    n2 = upper(nu, D)
    return (U[0, 0]*U[1, 1]*np.sin(pi*(nu+s))*np.sin(pi*(n2+p))
            - U[0, 1]*U[1, 0]*np.sin(pi*(nu+p))*np.sin(pi*(n2+s)))

def solve(a, b, D, U, muf):
    return brentq(det, a, b, args=(D, U, muf), xtol=1e-15, rtol=1e-15)

def roots(a, b, D, U, muf):
    g = np.arange(a, b, 0.002)
    f = det(g, D, U, muf)
    return np.array([solve(g[k], g[k+1], D, U, muf) for k in np.where(f[:-1]*f[1:] < 0)[0]])

def character(nu, D, U, muf):
    m = np.array(muf(-0.5/nu**2 - D/2))
    v = np.array([nu, upper(nu, D)])
    ph = pi*(v[:, None] + m[None, :])
    A = np.linalg.svd(U*np.sin(ph))[2][-1]
    Z = (U*np.cos(ph)) @ A
    O = np.diag(v**3)
    O[0, 1] = O[1, 0] = np.sin(pi*(v[0] - v[1]))/(pi*D)
    norm = np.sum(v**3*Z**2)
    y = U[:, 0]*Z
    return A[0]**2, y @ O @ y/norm, v[1]**3*Z[1]**2/norm, np.sum(Z**2)/norm

cm_ = const(mu)
lev = roots(2.5, 25.0, D1, U1, cm_)
assert abs(cot(pi*(lev+mu[1])) + 2*cot(pi*(upper(lev, D1)+mu[1])) + 3*cot(delta)).max() < 1e-6
pa = np.arange(3, 26) - mu[1]
pb = pa[1/pa**2 > 2*D1]
poles = np.sort(np.r_[pa, 1/np.sqrt(1/pb**2 - 2*D1)])
assert np.all(np.histogram(lev, poles[poles < 25.0])[0] == 1)
for nu in lev:
    a, b = [solve(nu-0.01, nu+0.01, D1+s, U1, cm_) for s in (1e-8, -1e-8)]
    assert abs((0.5/b**2 - 0.5/a**2)/2e-8 - character(nu, D1, U1, cm_)[2]) < 1e-5
nu_c = ((mu[0]-mu[1])/D1)**(1/3)
nu_1 = brentq(lambda x: x - upper(x, D1) - 1, 3, 50)
print(f"D = {D1:.6e} Eh; nu_c = {nu_c:.3f}; nu0-nu2=1 at nu0 = {nu_1:.3f}; nu2 limit = {1/sqrt(2*D1):.4f}")
print("N=1 levels:  nu0   nu2   E(Eh, from N+=0)   A_s^2   P_s   w2")
for nu in lev:
    if nu < 10.5 or 20 < nu < 22.5:
        a2, ps, w2, _ = character(nu, D1, U1, cm_)
        print(f"{nu:8.4f} {upper(nu, D1):8.4f} {-0.5/nu**2:.6e} {a2:.4f} {ps:.4f} {w2:.4f}")
assert character(lev[0], D1, U1, cm_)[1] > 0.98 and character(lev[1], D1, U1, cm_)[1] < 0.02

# ---------- case b expansion ----------
qform = lambda nu, dl: 4*pi*nu**3*cot(dl) - 6*nu**2
b = 1e-7
for N in (1, 3):
    for n in (3, 6):
        for k in (0, 1):
            v0 = n - mu[k]
            v = solve(v0-0.05, v0+0.05, b*(4*N+2), Umat(N), cm_)
            second = (-0.5/v**2 + b*N*(N-1) + 0.5/v0**2 - b*rot_b(N)[k, k])/(b*b*N*(N+1))
            pred = qform(v0, delta) if k else -4*pi*v0**3*cot(delta) - 6*v0**2
            assert abs(second/pred - 1) < 5e-3
v0 = 3 - mu[1]
q3 = B*B*qform(v0, delta)
split = -0.5/lev[1]**2 + 0.5/v0**2 - 2*B
assert abs(split/(2*q3) - 1) < 0.1
print(f"3p pi: nu {v0:.4f}, 4 pi nu^3 cot {4*pi*v0**3*cot(delta):.2f}, 6 nu^2 {6*v0**2:.2f}")
print(f"q = {q3:.4e} Eh = {q3*CM:.3f} cm-1; N=1: 2q = {2*q3:.4e} Eh")
print(f"full MQDT Pi+ - Pi- (N=1) = {split:.4e} Eh = {split*CM:.3f} cm-1")
dev = []
for n in (4, 10):
    e2 = eigh(np.diag(-0.5/(n-mu)**2) + B*rot_b(1), eigvals_only=True)
    dev.append(max(abs(lev - 1/sqrt(-2*e)).min() for e in e2))
assert dev[0] < 2e-3 and dev[1] > 10*dev[0]
print(f"single-n 2x2 model, max error in nu0: n=4 {dev[0]:.5f}, n=10 {dev[1]:.5f}")

# ---------- case d limit ----------
def high(n, m):
    return roots(n-0.5, n+0.502, D1, U1, const(m))[0]
K = U1 @ np.diag(np.tan(pi*mu)) @ U1.T
avg = U1[0]**2 @ mu
wts = []
for n in (100, 4000, 8000):
    v = high(n, mu); v2 = upper(v, D1)
    f1 = mu[1] + np.arctan(np.tan(delta)/(3 + 2*np.tan(delta)*cot(pi*(v2+mu[1]))))/pi
    f2 = np.arctan(K[0, 0] - K[0, 1]**2/(K[1, 1] + np.tan(pi*v2)))/pi
    assert abs(np.sin(pi*(v+f1))) < 1e-8 and abs(np.sin(pi*(v+f2))) < 1e-8
    _, ps, w2, _ = character(v, D1, U1, cm_)
    wts.append(w2)
    print(f"n={n}: mu_eff {n-v:.5f}, nu2 {v2:.4f}, w2 {w2:.3e}, P_s {ps:.4f}")
assert abs(wts[1]/wts[2] - 8) < 0.16 and abs(ps - 1/3) < 1e-3
assert abs(8000 - v - avg) > 0.02
dv = []
for s in (0.02, 0.01):
    m = np.array([mu[1] + s*(mu[0]-mu[1]), mu[1]])
    dv.append(4000 - high(4000, m) - U1[0]**2 @ m)
assert abs(dv[0]/dv[1] - 4) < 0.3
Sm = (np.eye(2) + 1j*K) @ np.linalg.inv(np.eye(2) - 1j*K)
assert abs(abs(Sm[0, 1])**2 - 8/9*np.sin(delta)**2) < 1e-12
print(f"averaged defect N+=0: {avg:.5f}; N+=2: {U1[1]**2 @ mu:.5f}; |S02|^2 = {abs(Sm[0, 1])**2:.4f}")
print(f"deviation from average, delta x0.02 over x0.01: ratio {dv[0]/dv[1]:.3f}")

# ---------- direct coupled-channel model ----------
deg, M, rmax, rc = 7, 260, 2500.0, 2.0
brk = rmax*(np.arange(M+1)/M)**2
x, w = np.polynomial.legendre.leggauss(12)
hh = np.diff(brk)[:, None]/2
r, wr = ((brk[:-1, None] + hh) + hh*x).ravel(), (hh*w).ravel()
spl = BSpline(np.r_[[0.0]*deg, brk, [rmax]*deg], np.eye(M+deg), deg)
F, dF = spl(r)[:, 1:-1], spl(r, nu=1)[:, 1:-1]
Li = solve_triangular(cholesky(F.T @ (wr[:, None]*F), lower=True), np.eye(F.shape[1]), lower=True)
H0 = Li @ (0.5*dF.T @ (wr[:, None]*dF) + F.T @ ((wr*(1/r**2 - 1/r))[:, None]*F)) @ Li.T
G = Li @ (F.T @ ((wr*np.exp(-(r/rc)**2))[:, None]*F)) @ Li.T
nn = np.arange(2, 26)
assert abs(1/np.sqrt(-2*eigh(H0, eigvals_only=True)[:24]) - nn).max() < 1e-5
depth = [brentq(lambda a: 4 - 1/sqrt(-2*eigh(H0 - a*G, eigvals_only=True)[2]) - m, -2, 2, xtol=1e-9)
         for m in mu]
body = [eigh(H0 - a*G) for a in depth]
fits = []
for e, _ in body:
    d = nn[1:] - 1/np.sqrt(-2*e[1:24])
    c = np.polyfit(10*e[1:24], d, 4)
    assert abs(np.polyval(c, 10*e[1:24]) - d).max() < 1e-4
    fits.append(c)
muE = lambda e: (np.polyval(fits[0], 10*e), np.polyval(fits[1], 10*e))
print(f"model V = -a exp(-r^2/rc^2), rc {rc:.1f} bohr: a_s {depth[0]:.4f} Eh, a_p {depth[1]:.4f} Eh")
print(f"model defects at threshold: mu_s {fits[0][-1]:.4f}, mu_p {fits[1][-1]:.4f}")

def compare(N, Bv, U):
    D, P, nb = Bv*(4*N+2), sigma_projector(N)[:2, :2], H0.shape[0]
    H = (np.kron(np.eye(2), H0) - np.kron(depth[0]*P + depth[1]*(np.eye(2)-P), G)
         + np.kron(np.diag([0, D]), np.eye(nb)))
    e, c = eigh(H)
    rt = roots(2.5, 25.0, D, U, muE)
    ex = 1/np.sqrt(-2*e[e < 0])
    count = int(np.sum((ex > rt[0]-0.02) & (ex < rt[-1]+0.02)))
    err = np.zeros(3)
    for v in rt:
        k = np.argmin(abs(e + 0.5/v**2))
        _, ps, w2, slope = character(v, D, U, muE)
        ch = c[:, k].reshape(2, nb)
        err = np.maximum(err, [abs(e[k] + 0.5/v**2)/slope, abs(w2 - ch[1] @ ch[1]),
                               abs(ps - np.sum(P*(ch @ ch.T)))])
    return err, len(rt), count

res = {}
for N, fac in ((1, 1.0), (1, 0.25), (3, 1.0)):
    err, n1, n2 = compare(N, fac*B, Umat(N))
    res[N, fac] = err
    assert n1 == n2 and err[0] < 3e-3 and err[1] < 0.02 and err[2] < 0.02
    print(f"N={N}, B x{fac}: {n1} levels, max err defect {err[0]:.1e}, w {err[1]:.1e}, P_s {err[2]:.1e}")
assert res[1, 0.25][0] < 0.6*res[1, 1.0][0]
bad = compare(1, B, U1[:, ::-1])[0][0]
assert bad > 0.03
print(f"control with sigma and pi columns swapped: max err defect {bad:.3f}")
for n, tol in ((3, 0.10), (6, 0.02)):
    e, vec = body[1][0][n-2], body[1][1][:, n-2]
    direct = 4*np.sum((body[0][1].T @ vec)**2/(e - body[0][0]))
    s, p = muE(e)
    form = qform(1/sqrt(-2*e), pi*(s - p))
    assert abs(form/direct - 1) < tol
    print(f"model q/B^2, n={n}: sum over states {direct:.2f} /Eh, formula {form:.2f} /Eh")
print("no test failed")
```

Running it gives:

```
R = 2.00 bohr; H2+ minimum R_e = 2.0006 bohr; E(H2+) = -0.602302 Eh
B = 1.361543e-04 Eh = 29.882 cm-1
spurious defect of H 4p in the centre basis = -0.0012
n=2: E_sig -0.751317 Eh, mu 0.1682; E_pi -0.717381 Eh, mu -0.0844
n=3: E_sig -0.664894 Eh, mu 0.1737; E_pi -0.654841 Eh, mu -0.0849
n=4: E_sig -0.636529 Eh, mu 0.1780; E_pi -0.632274 Eh, mu -0.0844
adopted mu_s 0.17795, mu_p -0.08435, delta 0.82406 rad, cot delta 0.92553
N=1: U = [[0.57735, 0.8165], [-0.8165, 0.57735]]
N=1: case-b rotor matrix / B = [[4.0, -2.82843], [-2.82843, 2.0]]
D = 8.169255e-04 Eh; nu_c = 6.848; nu0-nu2=1 at nu0 = 11.213; nu2 limit = 24.7397
N=1 levels:  nu0   nu2   E(Eh, from N+=0)   A_s^2   P_s   w2
  2.8341   2.8157 -6.225006e-02 0.9986 0.9988 0.6375
  3.0927   3.0688 -5.227522e-02 0.0024 0.0012 0.3603
  3.8512   3.8053 -3.371212e-02 0.9908 0.9927 0.5937
  4.1049   4.0496 -2.967283e-02 0.0137 0.0075 0.4024
  4.8774   4.7853 -2.101834e-02 0.9608 0.9696 0.5150
  5.1282   5.0215 -1.901252e-02 0.0531 0.0308 0.4788
  5.9103   5.7485 -1.431372e-02 0.8783 0.9072 0.3967
  6.1709   5.9874 -1.313033e-02 0.1542 0.0938 0.5944
  6.9439   6.6856 -1.036948e-02 0.7230 0.7935 0.2650
  7.2454   6.9533 -9.524576e-03 0.3325 0.2083 0.7217
  7.9733   7.5889 -7.864977e-03 0.5278 0.6619 0.1678
  8.3637   7.9232 -7.147752e-03 0.5463 0.3413 0.8106
  8.9987   8.4566 -6.174655e-03 0.3375 0.5532 0.1217
  9.5317   8.8944 -5.503383e-03 0.7568 0.4519 0.8335
 10.0260   9.2920 -4.974085e-03 0.1567 0.4756 0.1255
 20.6811  15.8672 -1.169018e-03 0.9084 0.5421 0.6742
 21.1014  16.0547 -1.122914e-03 0.0096 0.4052 0.2263
 22.0013  16.4405 -1.032932e-03 0.3180 0.3676 0.0642
3p pi: nu 3.0844, 4 pi nu^3 cot 341.26, 6 nu^2 57.08
q = 5.2682e-06 Eh = 1.156 cm-1; N=1: 2q = 1.0536e-05 Eh
full MQDT Pi+ - Pi- (N=1) = 1.0849e-05 Eh = 2.381 cm-1
single-n 2x2 model, max error in nu0: n=4 0.00066, n=10 0.09774
n=100: mu_eff -0.13221, nu2 24.0175, w2 1.403e-02, P_s 0.3379
n=4000: mu_eff 0.08336, nu2 24.7392, w2 1.531e-07, P_s 0.3333
n=8000: mu_eff 0.08359, nu2 24.7395, w2 1.921e-08, P_s 0.3333
averaged defect N+=0: 0.00308; N+=2: 0.09052; |S02|^2 = 0.4788
deviation from average, delta x0.02 over x0.01: ratio 4.039
model V = -a exp(-r^2/rc^2), rc 2.0 bohr: a_s 0.3344 Eh, a_p -0.1823 Eh
model defects at threshold: mu_s 0.1700, mu_p -0.0836
N=1, B x1.0: 38 levels, max err defect 6.6e-05, w 8.2e-04, P_s 2.0e-04
N=1, B x0.25: 42 levels, max err defect 1.6e-05, w 2.0e-04, P_s 4.9e-05
N=3, B x1.0: 34 levels, max err defect 1.4e-04, w 2.1e-03, P_s 3.9e-04
control with sigma and pi columns swapped: max err defect 0.077
model q/B^2, n=3: sum over states 278.02 /Eh, formula 273.37 /Eh
model q/B^2, n=6: sum over states 2490.09 /Eh, formula 2486.02 /Eh
no test failed
```
